# Bruggeman's Permittivity for Mixed Grains and Its Metallic Threshold at One Third, part 2

What single permittivity $e$ describes a random mixture of two kinds of grain? A fraction $f$ of the volume has permittivity $e_m$, the rest $e_i$. All permittivities are relative to the vacuum value $\varepsilon_0$. The plates are normal to $z$. The displacement $\mathbf D$ has no divergence, and its normal component is continuous at grain surfaces.

Bruggeman's model treats each grain ($j=m,i$) as a sphere in a uniform medium of permittivity $e$. The applied field $E_0$, along $z$, equals the mean field $\langle E\rangle$ and has potential $-E_0r\cos\theta$, where $r$ is the distance from the sphere's centre and $\theta$ the angle from $z$. The dipole factor is $\beta_j$, and the interior field is $A_jE_0$:

$$\beta_j=\frac{e_j-e}{e_j+2e}. \tag{2}$$

$$A_j=1-\beta_j=\frac{e_j+2e-e_j+e}{e_j+2e}=\frac{3e}{e_j+2e}. \tag{3}$$

The self-consistent condition and the quadratic that follows from it are

$$f\,\frac{e_m-e}{e_m+2e}+(1-f)\,\frac{e_i-e}{e_i+2e}=0 , \tag{4}$$

$$2e^2-be-e_me_i=0,\qquad b=(3f-1)e_m+(2-3f)e_i . \tag{5}$$

For positive permittivities the positive root applies. In the metallic limit, $e_m\to\infty$, it gives

$$e\to\frac{e_i}{1-3f}\qquad(f<1/3), \tag{8}$$

$$\frac e{e_m}\to\frac{3f-1}2\qquad(f>1/3), \tag{9}$$

and at $f=1/3$

$$e=\frac{e_i+\sqrt{e_i^2+8e_me_i}}4\to\sqrt{\frac{e_me_i}2}. \tag{10}$$

The example is a 6 nm gate film at 1 V with 2 nm grains, half HfO2-like (permittivity 20) and half SiO2-like (3.9). The model gives $e=9.91$. The equivalent oxide thickness (EOT), the thickness of SiO2 with the same capacitance per area, is 2.36 nm. The mean field is 1.67 MV/cm. For comparison, flat layers (series) and straight columns (parallel) were also evaluated, and random cubic grains were solved numerically by two schemes, with potentials at cell centres or at cell corners.

Below, $q$ is the elementary charge, $m_e$ the electron mass, $\hbar$ the reduced Planck constant, $k_B$ Boltzmann's constant and $\omega$ the angular frequency.

## 10. Why the fraction is one third

The threshold can be understood without the quadratic. Below it, the metal grains have no interior field, so the whole voltage must fall across the insulating grains. They fill a fraction $1-f$ of the volume, so their average field must be

$$\frac{\langle E\rangle}{1-f}.$$

But an insulating sphere in the effective medium has the interior factor $3e/(e_i+2e)$. This factor grows with $e$ and approaches $3/2$ as $e\to\infty$. It can meet the demand at finite $e$ only if

$$\frac1{1-f}<\frac32\quad\Rightarrow\quad f<\frac13 .$$

As more metal is added, the effective permittivity must rise to drive more field into the insulating spheres. At $f=1/3$ an infinite permittivity is needed. Beyond that fraction no insulating solution exists, and the metal grains must carry a field of their own.

Equating the required and available fields recovers (8):

$$\frac{3e}{e_i+2e}=\frac1{1-f}\ \Rightarrow\ 3e(1-f)=e_i+2e\ \Rightarrow\ e(1-3f)=e_i .$$

The same balance can be read in dipoles. Each metal grain has the factor $+1$, while an insulating grain can oppose it with at most $-1/2$. Cancellation at the limit requires $f=(1-f)/2$, again one third.

The number thus comes from the spherical shape, through the maximum factor $3/2$, and from treating the two materials alike.

## 11. A mixture without this threshold

Changing the second of these ingredients removes the threshold. Suppose that every metal sphere, of radius $a$, has its own insulating shell of outer radius $R$, with $a^3/R^3=f$. Choose the permittivity $e$ of the surroundings so that the coated sphere does not disturb the field outside it. Space can then be filled with such units, provided that their sizes extend down to zero, and the mixture has permittivity $e$.

Write the potential as $-E_0u(r)\cos\theta$. It must be constant on the metal, so in the shell

$$u=B\left(r-\frac{a^3}{r^2}\right).$$

Outside, the undisturbed field has $u=r$. At $r=R$, continuity of the potential and of the normal displacement gives

$$1=B(1-f),\qquad e=e_iB(1+2f).$$

Eliminating $B$, we find

$$e=e_i\,\frac{1+2f}{1-f}.$$

This stays finite for every $f<1$, because the shells keep the metal grains apart at any composition. To first order in $f$ it agrees with (8), since both give $e_i(1+3f)$. Isolated grains do not reveal which material will surround the other at higher fractions, and the two models part at second order.

One third is therefore the threshold of Bruggeman's symmetric picture. It is not a property of metal-insulator mixtures in general.

## 12. Percolation of a steady current

Percolation means the appearance of a connected path through a random mixture. With a metal and an insulator it shows itself in conduction, so the argument should be made for a current as well. In steady flow the current density is conductivity times field, it has no divergence, and its normal component is continuous at each grain surface. These are the equations used for $\mathbf D$, with conductivity in place of permittivity. All the results carry over.

Let the metal have conductivity $\sigma_m$ and the mixture $\sigma$. If the insulator's conductivity $\sigma_i$ is set to zero, the quadratic becomes

$$2\sigma^2-(3f-1)\sigma_m\sigma=0 ,$$

with roots $\sigma=0$ and $\sigma=(3f-1)\sigma_m/2$. Which one applies? Any real insulator conducts a little, so we let $\sigma_i$ approach zero from above and follow the positive root. Below one third it is $\sigma_i/(1-3f)$, which vanishes with $\sigma_i$. Above one third it approaches the second root. Hence, in this model,

$$\sigma=0\ \ (f\le1/3),\qquad \sigma=\frac{3f-1}2\,\sigma_m\ \ (f\ge1/3). \tag{11}$$

At $f=0.40$ the mixture has one tenth of the metal's conductivity. At $f=0.20$, an insulator with $10^{-12}$ of the metal's conductivity gives a mixture with $2.5\times10^{-12}$ of it. The metal grains raise the leakage by the factor $1/(1-3f)=2.5$, but the mixture remains an insulator.

The approximation says nothing explicitly about connected paths; it knows only average fields. To see how real connections depend on geometry, consider a cubic lattice of 40 by 40 by 40 cells, filled at random. If current passes only between cells that share a face, a connected path first joins opposite sides at a filled fraction of 0.319, averaged over ten lattices. If cells that share only an edge or a corner also count as connected, the fraction is 0.101. Both values depend on the lattice size: single lattices scatter by about 0.01 and 0.003, and on a lattice twice as large the averages fall to about 0.313 and 0.098.

The first number lies near one third, but nothing in Bruggeman's derivation refers to this lattice. The second shows how strongly the threshold depends on what counts as a contact.

## 13. A metal at finite frequency

A real metal has a finite conductivity. For fields varying as $\exp(-i\omega t)$, its permittivity is approximately

$$e_m=1+\frac{i\sigma_m}{\varepsilon_0\omega},$$

where the 1 neglects polarization of the bound electrons. The static equations still serve if the grains are much smaller than the wavelength and the skin depth. A positive imaginary part means absorption.

For $\sigma_m=10^6$ S/m at 1 GHz the imaginary part is $1.80\times10^7$, so the limit of large $|e_m|$ applies well. The physical root below threshold is the one near $e_i/(1-3f)$. The other lies near $(3f-1)e_m/2$, whose imaginary part is negative for $f<1/3$. It would describe amplification by a passive mixture.

The leading loss follows by keeping one more term. For large $|e_m|$ we have $\beta_m\approx1-3e/e_m$. Let $e$ change by $\delta$ from its limiting value (8). The derivative of $(e_i-e)/(e_i+2e)$ with respect to $e$ is $-3e_i/(e_i+2e)^2$, so the self-consistent condition requires

$$-\frac{3fe}{e_m}-\frac{3(1-f)e_i}{(e_i+2e)^2}\,\delta=0 ,$$

$$\delta=-\frac{f\,e\,(e_i+2e)^2}{(1-f)\,e_i\,e_m}.$$

With $e_m$ almost purely imaginary and positive, $-1/e_m$ is also positive imaginary, and the mixture absorbs as it should. For $f=0.20$ and $e_i=3.9$ the full solution has real part 9.75 and imaginary part $1.9\times10^{-5}$. The loss from currents inside the grains is negligible at this frequency. Current between the grains is another matter.

## 14. Estimating the tunnelling current

The model treats an insulating gap as a perfect barrier to electrons, however thin it is. In a gate film this must be checked.

Consider two metals separated by a barrier of width $w$, with an energy drop $U=qV_g$ from a voltage $V_g$ across it. Let $x$ be the depth of an electron's energy of motion along $z$ below the Fermi level of the emitting metal. If the barrier starts at height $\Phi$ above that level, its local height above the electron is $\Phi+x-Uz/w$. The WKB transmission is

$$T(x)=\exp\left[-\frac{2\sqrt{2m^*}}\hbar\int\sqrt{\Phi+x-Uz/w}\,dz\right],$$

where $m^*$ is the effective mass in the barrier and the integral covers the part with a positive square root.

The current is a sum over electron states, each weighted by its velocity, its transmission and the difference in occupation between the two sides. There are $2\,d^3k/(2\pi)^3$ states per volume. For motion along $z$, velocity times $dk_z$ is $dE_z/\hbar$. For free transverse motion, $d^2k=2\pi m_e\,dE_t/\hbar^2$. The prefactors combine to give

$$J=\frac{q\,m_e}{2\pi^2\hbar^3}\int N(x)\,T(x)\,dx ,$$

$$N(x)=k_BT_a\ln\frac{1+e^{x/k_BT_a}}{1+e^{(x-U)/k_BT_a}},$$

where $T_a$ is the temperature and $N$ is the integral of the occupation difference over transverse energy. The metals are given a band depth of 5 eV. Image forces, traps and flow over the barrier are left out. The transmission is also taken to depend on $x$ alone. If the transverse momentum is conserved while the mass falls from $m_e$ to $m^*$, transverse motion raises the effective barrier, and the currents below would be smaller by a factor of roughly two to five. The barrier height and the effective mass enter through an exponent, so in a film several nanometres thick modest changes in these rough inputs can shift the current by more than a factor of ten. The results are rough estimates for the stated inputs.

Apply this first to the 6 nm mixed-oxide film of section 6, with metal on both sides. The easiest straight path runs through three HfO2 grains. With a rough barrier of 1.5 eV and an effective mass of 0.2 electron masses, such a column carries $1.7\times10^{-4}$ A/cm² at 300 K and 1 V. At 358 K, a plausible operating temperature, it carries $1.9\times10^{-4}$ A/cm². In a random stack of three grains the share of these columns is $0.5^3=0.125$. Their contribution to the film average at 358 K is then $2.4\times10^{-5}$ A/cm². Straight paths through columns that contain an SiO2 grain add very little, because the barrier and the effective mass are larger there. The barrier of 1.5 eV is on the low side for metal electrodes. A metal that gives the 3.5 eV used below for SiO2 would give roughly 1.9 eV on HfO2, which lowers these currents about a hundredfold.

## 15. Metal grains in the same gate film

Replace the mixed oxides by SiO2 containing metal grains of the same 2 nm diameter, at $f=0.20$. The thickness and voltage stay at 6 nm and 1 V. Equation (8) promises

$$e=\frac{3.9}{1-0.60}=9.75,\qquad \text{EOT}=6\ \text{nm}\times\frac{3.9}{9.75}=2.40\ \text{nm}.$$

This almost equals the 2.36 nm of the mixed oxides. Judged by permittivity alone, the two films are interchangeable.

The gaps tell a different story. Spread the grains as evenly as a simple cubic arrangement allows, with spacing $s$ between centres and diameter $d$. The volume fraction is $f=\pi d^3/(6s^3)$, so

$$s=d\left(\frac\pi{6f}\right)^{1/3}=2.76\ \text{nm},$$

and the gap is $s-d=0.76$ nm. This even arrangement is not the random mixture described by (8). Its grains are kept apart, as in section 11, and the formula found there gives a permittivity of only about 6.8 and an EOT of about 3.4 nm. Even spacing thus gives up part of the promised permittivity in return for wider gaps. We now ask whether those gaps are wide enough. Treat the film as a slice of an extended array in the mean field. Each grain is at a single potential, so the voltage of one spacing falls across one gap:

$$1\ \text V\times\frac{2.76}{6}=0.46\ \text V .$$

On the line between neighbouring grains, the field averaged across the gap is about 6.1 MV/cm, although the mean field in the film is only 1.67 MV/cm. At the curved metal surfaces it is higher still. This leaves little margin below the rough breakdown field of 10 MV/cm for SiO2. The actual film holds only two grains and three gaps, and a steady current divides the voltage so that each gap carries the same current. Depending on where the grains sit, the middle gap can then take from about half to more than four fifths of the voltage, with a field of about 7 to 11 MV/cm. The current estimated below then rises by a factor of about two to three and a half.

For the current, the gap between two facing spheres of radius $R$ widens with distance $\rho$ from their common axis as

$$w(\rho)=s-d+2\left(R-\sqrt{R^2-\rho^2}\right).$$

Integrating $J(w)$ over the facing area and dividing by $s^2$ gives the current density of the film. With a rough barrier of 3.5 eV and an effective mass of 0.4 electron masses, it is $2.0\times10^4$ A/cm² at 300 K. With these inputs it is nearly a billion times the estimate for the mixed-oxide film. The ratio is uncertain by several orders of magnitude, but the metal-filled film leaks far more. Even with the permittivity promised by (8), the charge stored at 1 V divided by this current is only $7\times10^{-11}$ s, so the film could not hold its charge.

Could the cost of charging a small grain block the current? For an isolated grain in a medium with the permittivity (8) that energy is

$$\frac{q^2}{8\pi\varepsilon_0eR}=0.074\ \text{eV}.$$

In pure SiO2 it would be 0.18 eV. Moving an electron between two neutral grains charges both of them, but the opposite charges attract, so the cost is less than twice the single-grain value, or below 0.37 eV even in pure SiO2. The energy drop across one gap is 0.46 eV, which is larger. Charging therefore does not stop the current at this voltage.

Random placement is likely to make matters worse, because some gaps would be narrower than the even value. The lattice result of section 12 points the same way: a fraction of 0.20 lies below the threshold for face contacts but above the threshold of 0.101 when edges and corners also conduct. The film is also only about two spacings thick, so a bulk permittivity is itself a crude description.

Within these estimates the metal-filled film fails as a gate insulator, although its composition is well below one third. The fault lies in the size of the gaps. At fixed $f$ and even spacing, the gap grows in proportion to the grain diameter, and tunnelling falls rapidly as it widens. Larger grains could therefore suppress the tunnelling, but only in a correspondingly thicker film and only if the grains are kept apart. The equivalent oxide thickness then grows in the same proportion, which defeats the purpose of a thin gate film. Grains kept evenly apart then give a permittivity close to that of section 11, which is lower than (8) promises.

## Calculated quantities

```
GATE FILM, HfO2-like and SiO2-like grains
permittivities: 20.0 and 3.9; fraction 0.50
film 6.0 nm, grain 2.0 nm, bias 1.0 V
coefficient b: 11.950
Bruggeman permittivity: 9.910
equivalent oxide thickness: 2.361 nm
capacitance: 1.462 uF/cm2
field factor, high-k grain: 0.7466
field factor, SiO2 grain: 1.2534
mean field: 1.667 MV/cm
field in high-k grain: 1.244 MV/cm
field in SiO2 grain: 2.089 MV/cm
NEGLECTED EFFECTS, GATE FILM
series / parallel permittivity: 6.527 / 11.950
EOT, series / parallel: 3.585 / 1.958 nm
random bulk, two schemes: 9.60, 10.28
random bulk, midpoint: 9.94
3-grain film, two schemes: 10.15, 10.67
3-grain film, midpoint: 10.41
film above bulk: 4.8 %
SiO2 field, one SiO2 grain in series: 3.60 MV/cm
rough SiO2 breakdown field: 10 MV/cm
HfO2 barrier 1.5 eV, mass 0.2 m_e
tunnelling, all-HfO2 column, 300 K: 1.7e-04 A/cm2
tunnelling, all-HfO2 column, 358 K: 1.9e-04 A/cm2
share of all-HfO2 columns: 0.125
film average from these, 358 K: 2.4e-05 A/cm2
METALLIC LIMIT, insulator permittivity 3.9
f=0.10: permittivity 5.571
f=0.20: permittivity 9.750
f=0.30: permittivity 39.000
f=0.20: conductivity / metal value 2.5e-12
   (insulator / metal conductivity 1e-12)
f=0.40: conductivity / metal value 0.1000
f=1/3, contrast 2.56e+09: permittivity 1.396e+05
metal 1e+06 S/m at 1 GHz: Im permittivity 1.80e+07
mixture at f=0.20: Re 9.7500, Im 1.9e-05
lattice threshold, face contacts: 0.319
lattice threshold, faces+edges+corners: 0.101
METAL GRAINS IN THE SAME 6 nm FILM, f=0.20
ideal EOT: 2.400 nm
centre spacing 2.756 nm, gap 0.756 nm
voltage per gap: 0.459 V
gap field: 6.07 MV/cm
SiO2 barrier 3.5 eV, mass 0.4 m_e
tunnelling current, 300 K: 2.0e+04 A/cm2
stored charge / leakage current: 7.3e-11 s
single-grain charging energy: 0.074 eV
```
